**Hidden donor sheet and the inverse-squared-capacitance line**

The program tests the relation 1/C² = 2(V_bi + V_R − kT/q − qσd/ε)/(qεN) for a metal contact to n-type silicon. Here C is the capacitance per area, V_R the reverse bias, V_bi the zero-bias band bending, N the uniform doping, ε the permittivity, and σ and d the density and depth of a depleted donor sheet. It solves the nonlinear Poisson–Boltzmann equation on a grid and obtains C from the change of surface charge with voltage. It asserts that the slope, intercept, depletion depth and surface field agree with the formulas, and that hidden profiles of equal first moment give the same capacitance. It also asserts that an overdosed sheet bends the plot and that the intercept shift is unchanged at 400 K. For σ = 10¹² cm⁻² at 10 nm, the output shows an unchanged slope and an intercept lowered by 0.155 V. Further assertions compare the image-force and tunnelling formulas with numerical optimization, and the random-donor potential fluctuation with a Monte Carlo sample.

## Check in Python

```python
"""
Result under test: a donor sheet (sigma per area, depth d) that is depleted at
every bias leaves the slope of 1/C^2 against reverse bias V_R unchanged and
lowers the intercept voltage V_i by q*sigma*d/eps:
    1/C^2 = 2 (V_bi + V_R - kT/q - q sigma d/eps) / (q eps N).
N: uniform doping, V_bi: zero-bias band bending, eps: permittivity, w = eps/C.
The line meets zero at V_R = -V_i.
Internal units: nm and V; fields in V/nm (1 V/nm = 10 MV/cm).
The reference side solves the Poisson-Boltzmann equation on a grid and takes
C as the derivative of surface charge with respect to voltage.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

q, hbar, m0 = sc.e, sc.hbar, sc.m_e
# Example inputs; silicon parameters are rough typical values.
T = 300.0
eps_r = 11.7
barrier = 0.65            # eV
N_cm = 1e16               # cm^-3
sigma_cm = 1e12           # cm^-2
depth = 10                # nm
m_long, m_trans = 0.98, 0.19
gap, donor_level = 1.12, 0.045   # eV
eps = eps_r * sc.epsilon_0       # F/m
eps_cm = eps / 100               # F/cm
K = q / eps * 1e9                # q/eps in V nm
N = N_cm * 1e-21                 # nm^-3
sigma = sigma_cm * 1e-14         # nm^-2
h = 1.0                          # grid step, nm
nodes = 1601


def thermal(temp):
    """Return kT/q (V), conduction-band density (cm^-3), V_bi (V)."""
    vt = sc.k * temp / q
    mass = (6**2 * m_long * m_trans**2) ** (1 / 3) * m0
    nc = 2 * (mass * sc.k * temp / (2 * np.pi * hbar**2)) ** 1.5 * 1e-6
    return vt, nc, barrier - vt * np.log(nc / N_cm)


def sheet_profile(density, position):
    donors = np.full(nodes, N)
    donors[int(round(position / h))] += density / h
    return donors


def solve_bending(surface, donors, vt, start):
    """Newton solution of psi'' = (q/eps)(donors - N exp(-psi/vt))."""
    psi = start.copy()
    psi[0], psi[-1] = surface, 0.0
    for _ in range(400):
        electrons = N * np.exp(-psi[1:-1] / vt)
        residual = ((psi[:-2] - 2 * psi[1:-1] + psi[2:]) / h**2
                    - K * (donors[1:-1] - electrons))
        bands = np.full((3, nodes - 2), 1 / h**2)
        bands[1] = -2 / h**2 - K * electrons / vt
        step = solve_banded((1, 1), bands, -residual)
        psi[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            return psi
    raise RuntimeError("Newton iteration did not converge")


def surface_field(psi, donors, vt):
    half_cell = 0.5 * h * K * (donors[0] - N * np.exp(-psi[0] / vt))
    return (psi[0] - psi[1]) / h + half_cell


def measured_width(biases, donors, vt, v_bi):
    """eps/C in nm, with C from the change of surface charge."""
    psi, widths, dv = np.zeros(nodes), [], 1e-3
    for bias in biases:
        fields = []
        for shift in (-dv, dv):
            psi = solve_bending(v_bi + bias + shift, donors, vt, psi)
            fields.append(surface_field(psi, donors, vt))
        widths.append(2 * dv / (fields[1] - fields[0]))
    return np.array(widths)


def line_fit(biases, widths):
    """Slope (cm^4/F^2/V), V_i (V), largest misfit expressed in V."""
    y = (widths * 1e-7 / eps_cm) ** 2
    slope, constant = np.polyfit(biases, y, 1)
    misfit = np.max(np.abs(y - slope * biases - constant)) / slope
    return slope, constant / slope, misfit


vt, nc, v_bi = thermal(T)
V = np.linspace(0, 4, 17)
uniform = np.full(nodes, N)
sheet = sheet_profile(sigma, depth)
w_uni = measured_width(V, uniform, vt, v_bi)
w_sh = measured_width(V, sheet, vt, v_bi)
slope_u, vi_u, bend_u = line_fit(V, w_uni)
slope_s, vi_s, bend_s = line_fit(V, w_sh)
shift = K * sigma * depth
slope_formula = 2 / (q * eps_cm * N_cm)
w_formula = np.sqrt(2 * (v_bi + V - vt - shift) / (K * N))

assert abs(slope_u / slope_formula - 1) < 1e-3
assert abs(slope_s / slope_formula - 1) < 1e-3
assert abs((vi_u - vi_s) - shift) < 1e-3
assert abs(vi_u - (v_bi - vt)) < 1e-3
assert np.max(np.abs(w_sh / w_formula - 1)) < 1e-3
assert bend_u < 1e-3 and bend_s < 1e-3

# Different hidden profiles with the same first moment.
twin = sheet_profile(2 * sigma, depth / 2)
box = uniform.copy()
box[:2 * depth] += sigma / (2 * depth)
box[2 * depth] += 0.5 * sigma / (2 * depth)
w_twin = measured_width(V, twin, vt, v_bi)
w_box = measured_width(V, box, vt, v_bi)
twin_diff = np.max(np.abs(w_twin / w_sh - 1))
box_diff = np.max(np.abs(w_box / w_sh - 1))
assert twin_diff < 1e-4 and box_diff < 1e-4

# Overdosed sheet: electrons remain at it near zero bias, so the plot bends.
sigma_limit = (v_bi - vt) / (K * depth) - N * depth / 2
heavy = 4 * sigma
assert sigma < sigma_limit < heavy
w_heavy = measured_width(V, sheet_profile(heavy, depth), vt, v_bi)
bend_heavy = line_fit(V, w_heavy)[2]
assert bend_heavy > 0.05

# Shift at a higher temperature, fitted where the sheet is well depleted.
vt_hot, nc_hot, vbi_hot = thermal(400.0)
V_hot = np.linspace(1, 4, 7)
hot = [line_fit(V_hot, measured_width(V_hot, p, vt_hot, vbi_hot))[1]
       for p in (uniform, sheet)]
assert abs(hot[0] - hot[1] - shift) < 1e-3

# Surface fields from the grid solution at zero bias.
psi_sh = solve_bending(v_bi, sheet, vt, np.zeros(nodes))
F_grid = surface_field(psi_sh, sheet, vt)
assert abs(F_grid / (K * (sigma + N * w_sh[0])) - 1) < 1e-3


def barrier_effects(density, position, width):
    """Surface field, image lowering, its position, tunnelling lowering.

    The tunnelling value keeps only the largest exponent and omits the
    integral over energy, so it understates the lowering of the bare barrier.
    """
    field = K * (density + N * width)
    image = K / (16 * np.pi)

    def drop(x):
        return field * x - K * N * x**2 / 2

    top = minimize_scalar(lambda x: drop(x) + image / x,
                          bounds=(0.05, position), method="bounded",
                          options={"xatol": 1e-8})
    assert abs(top.fun / (2 * np.sqrt(image * field)) - 1) < 0.02
    mass = m_trans * m0

    def loss(u):
        turn = (field - np.sqrt(field**2 - 2 * K * N * u)) / (K * N)
        area = quad(lambda x: np.sqrt(max(u - drop(x), 0.0)), 0, turn)[0]
        return 2 * np.sqrt(2 * mass * q) / hbar * 1e-9 * area - u / vt

    best = minimize_scalar(loss, bounds=(1e-7, 0.95 * drop(position)),
                           method="bounded", options={"xatol": 1e-8})
    tunnel = -vt * best.fun
    formula = (hbar * field * 1e9) ** 2 / (24 * mass * vt**2 * q)
    assert abs(tunnel / formula - 1) < 0.05
    return field, top.fun, top.x, tunnel


eff_u = barrier_effects(0.0, depth, w_uni[0])
eff_s = barrier_effects(sigma, depth, w_sh[0])
eff_s4 = barrier_effects(sigma, depth, w_sh[-1])
eff_t = barrier_effects(2 * sigma, depth / 2, w_twin[0])
assert eff_t[1] > eff_s[1] > eff_u[1]

# Potential fluctuations from randomly placed sheet donors and their images.


def donor_potential(r, z):
    return K / (4 * np.pi) * (1 / np.sqrt(r**2 + (z - depth) ** 2)
                              - 1 / np.sqrt(r**2 + (z + depth) ** 2))


def fluctuation(z):
    var = quad(lambda r: 2 * np.pi * r * donor_potential(r, z) ** 2,
               0, 40 * (z + depth), limit=300)[0]
    return np.sqrt(sigma * var)


z_top = eff_s[2]
rms_top, rms_edge = fluctuation(z_top), fluctuation(w_sh[0])
rng = np.random.default_rng(7)
radius, samples = 150.0, 3000
counts = rng.poisson(sigma * np.pi * radius**2, samples)
owner = np.repeat(np.arange(samples), counts)
r_random = radius * np.sqrt(rng.random(counts.sum()))
sums = np.bincount(owner, donor_potential(r_random, z_top), samples)
# Sampling error of the standard deviation is about 2 percent.
assert abs(np.std(sums) / rms_top - 1) < 0.08

# Other neglected effects; ionization and Richardson constants are rough.
x_mid = np.arange(0.05, w_sh[-1], 0.1)
F_cm = K * (sigma * (x_mid < depth) + N * np.abs(w_sh[-1] - x_mid)) * 1e7
ionization = np.sum(7e5 * np.exp(-1.2e6 / F_cm)) * 0.1e-7
ec_sheet = psi_sh[depth] + vt * np.log(nc / N_cm)
neutral = 2 * np.exp(-(ec_sheet - donor_level) / vt)
holes = nc * np.exp(-(gap - barrier) / vt)
phi_transport = barrier - eff_s[1] - eff_s[3]
J0 = 110 * T**2 * np.exp(-phi_transport / vt)
C_sh = eps_cm / (w_sh * 1e-7)
C_uni = eps_cm / (w_uni * 1e-7)
loss_ratio = J0 / vt / (2 * np.pi * 1e6 * C_sh[0])
assert ionization < 0.1 and neutral < 1e-3 and holes < 0.01 * N_cm

N_fit = 2 / (q * eps_cm * slope_s)
phi_cv = vi_s + vt + vt * np.log(nc / N_fit)
assert abs(barrier - phi_cv - shift) < 2e-3

print(f"Inputs: T = {T:.0f} K, eps_r = {eps_r}, barrier = {barrier} eV")
print(f"N = {N_cm:.1e} cm^-3, sigma = {sigma_cm:.1e} cm^-2, d = {depth} nm")
print(f"Masses: longitudinal {m_long}, transverse {m_trans} m0")
print(f"kT/q = {vt:.5f} V, Nc = {nc:.3e} cm^-3, V_bi = {v_bi:.4f} V")
print(f"Debye length = {np.sqrt(vt / (K * N)):.1f} nm")
print(f"Formula shift q sigma d/eps = {shift:.4f} V")
print(f"Formula slope = {slope_formula:.4e} cm^4 F^-2 V^-1")
print(f"Grid slope, uniform = {slope_u:.4e} cm^4 F^-2 V^-1")
print(f"Grid slope, sheet   = {slope_s:.4e} cm^4 F^-2 V^-1")
print(f"Grid V_i: uniform {vi_u:.4f} V, sheet {vi_s:.4f} V")
print(f"Grid shift of V_i = {vi_u - vi_s:.4f} V")
print(f"Largest misfit to line, sheet = {bend_s * 1e3:.4f} mV")
print(f"Doping from slope, sheet = {N_fit:.4e} cm^-3")
print(f"Barrier read from C-V, sheet = {phi_cv:.4f} eV")
print("V_R (V); w uniform, w sheet (nm); C uniform, C sheet (nF/cm^2)")
for i in (0, 4, 8, 16):
    print(f"{V[i]:.1f}; {w_uni[i]:.1f}, {w_sh[i]:.1f}; "
          f"{C_uni[i] * 1e9:.2f}, {C_sh[i] * 1e9:.2f}")
print(f"Twin (2 sigma, d/2): largest relative C change {twin_diff:.1e}")
print(f"Box 0 to {2 * depth} nm: largest relative C change {box_diff:.1e}")
print(f"Largest sheet empty at 0 V = {sigma_limit * 1e14:.2e} cm^-2")
print(f"Overdosed sheet {heavy * 1e14:.1e} cm^-2: misfit {bend_heavy:.3f} V")
print(f"Overdosed sheet: eps/C at 0 V = {w_heavy[0]:.1f} nm")
print(f"Shift of V_i at 400 K = {hot[0] - hot[1]:.4f} V")
print("Surface field (MV/cm); image, peak-exponent tunnelling lowering (meV)")
for name, e in (("uniform, 0 V", eff_u), ("sheet, 0 V", eff_s),
                ("sheet, 4 V", eff_s4), ("twin, 0 V", eff_t)):
    print(f"{name}: {e[0] * 10:.4f}; {e[1] * 1e3:.1f}, {e[3] * 1e3:.1f}")
print(f"Image-force maximum, sheet at 0 V: x = {z_top:.2f} nm")
print(f"Estimated transport barrier, sheet, 0 V = {phi_transport:.3f} eV")
print(f"Mean sheet-donor spacing = {sigma**-0.5:.1f} nm")
print(f"Potential fluctuation at barrier top = {rms_top * 1e3:.1f} mV rms")
print(f"Potential fluctuation at edge, 0 V = {rms_edge * 1e3:.1f} mV rms")
print(f"Ionization integral at 4 V (rough) = {ionization:.1e}")
print(f"Ec - EF at sheet, 0 V = {ec_sheet:.3f} eV")
print(f"Neutral fraction of sheet donors, 0 V = {neutral:.1e}")
print(f"Degeneracy measure N/Nc = {N_cm / nc:.1e}")
print(f"Holes at metal, 0 V (rough upper size) = {holes:.1e} cm^-3")
print(f"Leakage G/(omega C), 0 V, 1 MHz (rough) = {loss_ratio:.2f}")
print("all tests passed")
```

Running it gives:

```
Inputs: T = 300 K, eps_r = 11.7, barrier = 0.65 eV
N = 1.0e+16 cm^-3, sigma = 1.0e+12 cm^-2, d = 10 nm
Masses: longitudinal 0.98, transverse 0.19 m0
kT/q = 0.02585 V, Nc = 2.832e+19 cm^-3, V_bi = 0.4445 V
Debye length = 40.9 nm
Formula shift q sigma d/eps = 0.1547 V
Formula slope = 1.2050e+15 cm^4 F^-2 V^-1
Grid slope, uniform = 1.2050e+15 cm^4 F^-2 V^-1
Grid slope, sheet   = 1.2050e+15 cm^4 F^-2 V^-1
Grid V_i: uniform 0.4187 V, sheet 0.2640 V
Grid shift of V_i = 0.1547 V
Largest misfit to line, sheet = 0.0134 mV
Doping from slope, sheet = 1.0000e+16 cm^-3
Barrier read from C-V, sheet = 0.4953 eV
V_R (V); w uniform, w sheet (nm); C uniform, C sheet (nF/cm^2)
0.0; 232.7, 184.8; 44.52, 56.07
1.0; 428.3, 404.3; 24.19, 25.62
2.0; 559.3, 541.1; 18.52, 19.15
4.0; 755.9, 742.6; 13.70, 13.95
Twin (2 sigma, d/2): largest relative C change 1.2e-05
Box 0 to 20 nm: largest relative C change 2.1e-05
Largest sheet empty at 0 V = 2.70e+12 cm^-2
Overdosed sheet 4.0e+12 cm^-2: misfit 0.159 V
Overdosed sheet: eps/C at 0 V = 16.3 nm
Shift of V_i at 400 K = 0.1547 V
Surface field (MV/cm); image, peak-exponent tunnelling lowering (meV)
uniform, 0 V: 0.0360; 21.0, 0.3
sheet, 0 V: 0.1832; 47.5, 8.4
sheet, 4 V: 0.2695; 57.6, 18.1
twin, 0 V: 0.3379; 64.5, 28.5
Image-force maximum, sheet at 0 V: x = 1.30 nm
Estimated transport barrier, sheet, 0 V = 0.594 eV
Mean sheet-donor spacing = 10.0 nm
Potential fluctuation at barrier top = 4.0 mV rms
Potential fluctuation at edge, 0 V = 1.7 mV rms
Ionization integral at 4 V (rough) = 8.2e-03
Ec - EF at sheet, 0 V = 0.468 eV
Neutral fraction of sheet donors, 0 V = 1.6e-07
Degeneracy measure N/Nc = 3.5e-04
Holes at metal, 0 V (rough upper size) = 3.6e+11 cm^-3
Leakage G/(omega C), 0 V, 1 MHz (rough) = 0.11
all tests passed
```
